# Midgap penetration and the band gap in a two-band contact model

## Problem

At a metal-semiconductor contact, metal states with energies inside the semiconductor gap do not stop at the interface. They continue into the semiconductor as decaying tails, the metal-induced gap states. Their penetration depends on the gap, but the dependence cannot be stated until one says what is held fixed while the gap changes.

Let the semiconductor fill \(z>0\), and describe it by the symmetric two-band Hamiltonian

\[
H(k)=\begin{pmatrix}E_g/2 & \hbar v k\\ \hbar v k & -E_g/2\end{pmatrix}.
\]

Here \(k\) is the wavevector normal to the interface, measured from the band edge, \(E_g>0\) is the gap, and \(v>0\) is the interband velocity, which sets the coupling between the two bands. Energy \(E\) is measured from midgap. The wavevector parallel to the interface is zero, and there is no electric field in the semiconductor. The two components are slowly varying envelopes, so the density below is an average over the rapid variation within a crystal cell.

Define the penetration length \(L\) as the distance over which the density \(|\psi|^2\) falls by a factor \(e\).

1. Find \(L\) at midgap in terms of \(E_g\) and \(v\).
2. Show that halving the gap doubles \(L\) if \(v\) is fixed, but multiplies it by \(\sqrt2\) if the band-edge mass \(m^*\) is fixed.
3. Evaluate the three lengths for \(E_g=1.4\) eV and \(m^*=0.07\,m_0\), where \(m_0\) is the free-electron mass.
4. A colleague continues the parabolic conduction band down to midgap. What length results, and does its scaling at fixed mass reveal the error?

## Hints

**Hint 1.** A wave \(e^{ikz}\) that decays into the semiconductor has \(k=i\kappa\) with \(\kappa>0\). Put this into the condition for an eigenvalue of \(H\).

**Hint 2.** The density contains the square of the amplitude. Keep track of the resulting factor of two.

**Hint 3.** The mass is not an independent parameter of \(H\). Expand the upper band at small real \(k\) and compare it with \(\hbar^2k^2/2m^*\).

**Hint 4.** For the last part, write \(\kappa^2\) in terms of the energy distance below the conduction-band edge. See what a parabola leaves out.

## Solution

### The decaying state

Write \(\Delta=E_g/2\) and \(A=\hbar v\). An eigenvalue \(E\) satisfies

\[
(\Delta-E)(-\Delta-E)-A^2k^2=0 .
\]

The first product equals \(E^2-\Delta^2\), so

\[
E^2=\Delta^2+A^2k^2 .
\]

For real \(k\) this gives two bands, \(E=\pm\sqrt{\Delta^2+A^2k^2}\), separated by \(2\Delta=E_g\) at \(k=0\). For an energy inside the gap, \(|E|<\Delta\), the equation requires \(k^2<0\). Setting \(k=i\kappa\) gives

\[
\kappa(E)=\frac{\sqrt{\Delta^2-E^2}}{A}.
\]

The root \(k=-i\kappa\) grows with \(z\) and is excluded in a semiconductor that extends to large \(z\).

Let the components of the decaying state be \(u\,e^{-\kappa z}\) and \(w\,e^{-\kappa z}\). The first row of \((H-E)\psi=0\) reads

\[
(\Delta-E)u+iA\kappa w=0,
\qquad\text{so}\qquad
w=\frac{i(\Delta-E)}{A\kappa}\,u .
\]

With \(A^2\kappa^2=(\Delta-E)(\Delta+E)\), the ratio of weights is

\[
\frac{|w|^2}{|u|^2}=\frac{(\Delta-E)^2}{(\Delta-E)(\Delta+E)}=\frac{\Delta-E}{\Delta+E}.
\]

Near the upper edge, \(E\to\Delta\), the tail belongs almost wholly to the conduction-band component. At midgap both components have equal weight. A midgap state is therefore as much a valence state as a conduction state, which is why a description by one band fails there.

Both components carry the same exponential, so

\[
|\psi(z)|^2=(|u|^2+|w|^2)\,e^{-2\kappa z}.
\]

The metal and the bonding at the interface determine the prefactor. They do not enter \(\kappa\), which is a property of the semiconductor at the chosen energy.

At midgap, \(E=0\), the decay constant takes its largest value,

\[
\kappa_0=\frac{\Delta}{A}=\frac{E_g}{2\hbar v}.
\]

The density falls by \(e\) when \(2\kappa_0L=1\). Hence

\[
L=\frac{1}{2\kappa_0}=\frac{\hbar v}{E_g}.
\]

The amplitude falls by \(e\) over \(2L\). Using that length instead would double each value but leave all ratios unchanged.

### The band-edge mass

For small real \(k\), expand the upper band:

\[
E=\Delta\sqrt{1+\frac{A^2k^2}{\Delta^2}}
\simeq\Delta+\frac{A^2k^2}{2\Delta}
=\frac{E_g}{2}+\frac{\hbar^2v^2k^2}{E_g}.
\]

Equating the last term to \(\hbar^2k^2/2m^*\) and cancelling \(\hbar^2k^2\) gives

\[
\frac{1}{2m^*}=\frac{v^2}{E_g},
\qquad
m^*=\frac{E_g}{2v^2}.
\]

The lower band is the mirror image of the upper one, so the hole has the same mass. The relation shows that a change of gap must change \(m^*\), \(v\), or both.

### Halving the gap in two ways

First keep \(v\) fixed. Then

\[
L'=\frac{\hbar v}{E_g/2}=2L .
\]

The mass becomes \((E_g/2)/(2v^2)=m^*/2\). The smaller gap comes with a lighter carrier.

Now keep \(m^*\) fixed. The mass relation gives \(v=\sqrt{E_g/2m^*}\), and substitution into \(L\) gives

\[
L=\frac{\hbar}{E_g}\sqrt{\frac{E_g}{2m^*}}
=\frac{\hbar}{\sqrt{2m^*E_g}} .
\]

Replacing \(E_g\) by \(E_g/2\) yields

\[
L'=\frac{\hbar}{\sqrt{m^*E_g}}=\sqrt2\,L .
\]

The missing factor of \(\sqrt2\) is in the velocity. To keep the mass while the gap is halved, \(v\) must fall to \(v/\sqrt2\). Weaker coupling between the bands shortens the tail and cancels part of the gain from the smaller gap.

Both results are cases of one relation between two semiconductors described by this model:

\[
\frac{L'}{L}=\frac{v'/v}{E_g'/E_g}.
\]

The two statements do not contradict each other: they compare the first semiconductor with two different second ones.

### Numbers

The inputs are rough values in the regime of GaAs. With \(\hbar^2/m_0=0.0762\) eV nm\(^2\), the velocity parameter is

\[
\hbar v=\sqrt{\frac{\hbar^2}{m_0}\,\frac{E_g}{2(m^*/m_0)}}
=\sqrt{\frac{0.0762\times1.4}{2\times0.07}}\ \text{eV nm}
=0.873\ \text{eV nm}.
\]

This corresponds to \(v=1.33\times10^6\) m/s. The original penetration length is

\[
L=\frac{0.873}{1.4}\ \text{nm}=0.62\ \text{nm}.
\]

For a gap of 0.7 eV at the same velocity,

\[
L'=\frac{0.873}{0.7}\ \text{nm}=1.25\ \text{nm},
\]

and the mass is \(0.035\,m_0\). For the same gap at the original mass, \(\hbar v\) falls to \(0.873/\sqrt2=0.617\) eV nm, and

\[
L'=\frac{0.617}{0.7}\ \text{nm}=0.88\ \text{nm}.
\]

The choice of what is held fixed thus changes the predicted length by 0.37 nm, more than half of the original penetration.

### The parabolic shortcut

Midgap lies \(E_g/2\) below the conduction-band edge. A single parabolic band would give

\[
\frac{\hbar^2\kappa_{\rm par}^2}{2m^*}=\frac{E_g}{2},
\qquad
\kappa_{\rm par}=\frac{\sqrt{m^*E_g}}{\hbar},
\]

and therefore

\[
L_{\rm par}=\frac{1}{2\kappa_{\rm par}}
=\frac{\hbar}{2\sqrt{m^*E_g}}
=\frac{L}{\sqrt2}=0.44\ \text{nm}.
\]

To locate the error, let \(\delta=\Delta-E\) be the energy distance below the conduction-band edge. Then

\[
A^2\kappa^2=(\Delta-E)(\Delta+E)=\delta(E_g-\delta).
\]

Dividing by \(E_g\) and using \(A^2/E_g=\hbar^2/2m^*\) gives

\[
\frac{\hbar^2\kappa^2}{2m^*}=\delta\left(1-\frac{\delta}{E_g}\right).
\]

The parabola keeps the first factor and omits the bracket. This is harmless close to the band edge, where \(\delta\ll E_g\). At midgap the bracket is \(1/2\), so the parabola makes \(\kappa^2\) twice too large within this model.

The scaling does not reveal the error. At fixed mass \(L_{\rm par}\) also varies as \(E_g^{-1/2}\), and halving the gap multiplies it by \(\sqrt2\). A correct ratio is compatible with a wrong length.

### The real pair of materials

InGaAs lattice-matched to InP has a gap near 0.7 eV and an electron mass near \(0.04\,m_0\), both rough. These values give \(v'/v=0.935\) relative to the GaAs-like case, and the model predicts

\[
\frac{L'}{L}=\frac{0.935}{0.5}=1.87,
\qquad L'=1.17\ \text{nm}.
\]

These digits depend on the rounded inputs. With 1.42 eV and \(0.067\,m_0\) for GaAs and 0.75 eV and \(0.041\,m_0\) for the alloy, \(v'/v=0.93\), \(L'/L=1.76\) and \(L'=1.11\) nm, while fixed velocity would give 1.89 and fixed mass 1.38 for that pair of gaps. With either set of inputs the pair lies closer to fixed velocity than to fixed mass. The lengths remain model values for one light branch at zero parallel wavevector. The symmetric model also forces the light hole to have the electron mass. In an \(sp^3s^*\) tight-binding model without spin-orbit coupling, with a gap of 1.55 eV, an electron mass of \(0.12\,m_0\) and light-hole masses of \(0.09\,m_0\) along [001] and \(0.07\,m_0\) along [111], the midgap length is 0.50 and 0.53 nm. The formula \(\hbar/\sqrt{2m^*E_g}\) with the electron mass gives a value 8% and 14% smaller. Unequal masses can thus shift \(L\) by ten to twenty per cent. Real valence bands also contain heavy holes. Continuing a parabolic heavy-hole band with a rough mass of \(0.5\,m_0\) to midgap gives \(\hbar/(2\sqrt{m_{hh}E_g})=0.16\) nm for the 1.4 eV gap. That continuation is only a size estimate. The heavy-hole mass depends on direction, roughly \(0.35\,m_0\) along [001] and \(0.9\,m_0\) along [111], which gives 0.20 and 0.12 nm. The amplitude then decays within less than one cubic repeat of 0.57 nm, where an envelope description is no longer quantitative. The estimate still indicates a much shorter tail than the light branch has. The density at a real contact also sums over parallel wavevectors, which shortens the local decay, as the second variation shows. The density of the occupied gap states also sums over energy, and this works the other way, because \(\kappa\to0\) at the valence-band edge. If all states from the edge at zero parallel wavevector up to midgap and all parallel wavevectors are given equal weight, the local decay length for the 1.4 eV gap is 0.58 nm at a depth of 2 nm and 0.96 nm at 4 nm. This long tail is not net charge, because the gap states near the edge are taken from the valence band. Take the alternating chain described below, joined without screening to a uniform metal chain whose band is centred on midgap. Electron-hole symmetry then makes the loss of valence-band density cancel the occupied gap density in every cell when the Fermi level is at midgap. For a Fermi level 0.05 to 0.3 eV above midgap, the net charge between 2 and 4 nm decays over 0.62 to 0.65 nm, close to \(L\). If the centre of the metal band is shifted by one eighth of its width, the cancellation is no longer exact. A net charge then remains at a midgap Fermi level and decays over 0.57 to 0.58 nm, and for the same range of Fermi levels the length lies between 0.50 and 0.70 nm. Parallel wavevectors, heavy holes and screening are absent from that chain, so the value 0.62 nm should still not be read as the decay length of the total induced charge in GaAs.

### Smaller corrections

**Free-electron term.** Adding \(\hbar^2k^2/2m_0\) to both diagonal elements changes the electron mass relation to \(1/m^*=1/m_0+2v^2/E_g\). With \(k=i\kappa\) and \(E=0\), the determinant gives

\[
\left(\frac{\hbar^2\kappa^2}{2m_0}\right)^2+\hbar^2v^2\kappa^2=\frac{E_g^2}{4}.
\]

If \(v\) is refitted to keep the electron mass at \(0.07\,m_0\), the original length becomes 0.60 nm, about 3.5% below the symmetric result. The equation is quadratic in \(\kappa^2\), and its other root is a real wavevector near 22 nm\(^{-1}\). This lies beyond the Brillouin zone, where the expansion does not hold, and it is discarded. The ratio at fixed velocity is 1.999. At fixed electron mass it remains \(\sqrt2\): then \(v^2\propto E_g\), and \(\kappa^2\propto E_g\) makes every term of the equation scale as \(E_g^2\).

**Crystal lattice.** The linear coupling \(\hbar vk\) assumes that the tail varies little over one lattice repeat \(a\). A chain with alternating bonds \(t_1\) and \(t_2\) shows the size of the correction. With \(q\) measured from its band edge,

\[
E^2=(t_2-t_1)^2+4t_1t_2\sin^2(qa/2).
\]

Matching the gap and the \(q^2\) term of \(E^2\) at small \(q\) requires \(|t_2-t_1|=E_g/2\) and \(t_1t_2a^2=(\hbar v)^2\). Setting \(E=0\) and \(q=i\kappa\) then gives

\[
\sinh\frac{\kappa a}{2}=\frac{E_ga}{4\hbar v}.
\]

For \(a=0.57\) nm, a rough cubic repeat length, \(L=1/(2\kappa)\) is 0.63 nm, and the two ratios are 1.987 and 1.408. The two-plane repeat of GaAs along [001] is only 0.28 nm, for which the ratios are 1.997 and 1.413. The simple factors are therefore the limit \(\kappa a\ll1\), and here they hold to better than 1%.

**Temperature and field.** At 300 K, \(k_BT=0.026\) eV. Moving the energy from midgap by this amount lengthens \(L\) by 0.07% for the original gap and by 0.27% for the half gap. This does not include any change of the gap itself with temperature. A field of 0.5 MV/cm, or 0.05 V/nm, drops 0.031 V over the original \(L\) and 0.062 V over the fixed-velocity \(L'\). These are 4% and 18% of the respective half gaps of 0.7 and 0.35 eV, expressed in volts. Starting from midgap, the depth at which the density has fallen by \(e\) grows by about 0.2% in the first case and roughly 5% in the second, and a uniform field brings the state to a band edge at 14 and 7 nm. These changes come from integrating the two coupled envelope equations with an outgoing wave beyond the band edge. Integrating the local \(\kappa\) alone gives only 0.03% and 0.5%. A field of this size is at or above the avalanche field of lightly doped GaAs; it occurs in the thin depletion layer of a contact doped near \(10^{18}\) cm\(^{-3}\). Over several penetration lengths the drop accumulates, and a single decay constant becomes less adequate.

## Variation 1: the Fermi level is not at midgap

**Question.** The relevant energy lies 0.2 eV from midgap and keeps that distance when the gap is halved. What happens to the two ratios?

**Solution.** The density length at energy \(E\) is

\[
L(E)=\frac{1}{2\kappa(E)}=\frac{\hbar v}{2\sqrt{(E_g/2)^2-E^2}}.
\]

For the original gap,

\[
L=\frac{0.873}{2\sqrt{0.70^2-0.20^2}}\ \text{nm}=0.65\ \text{nm}.
\]

For the half gap, the square root becomes \(\sqrt{0.35^2-0.20^2}=0.287\) eV. The lengths are 1.52 nm at fixed velocity and 1.07 nm at fixed mass. Their ratios to the original are 2.34 and 1.65.

Both exceed the midgap factors. In general,

\[
\frac{L'}{L}=\frac{v'}{v}
\sqrt{\frac{E_g^2/4-E^2}{E_g^2/16-E^2}} .
\]

The square root equals 2 at \(E=0\) and grows with \(|E|\), because the same offset takes a larger share of the smaller half gap. It diverges when \(|E|\to E_g/4\), the band edge of the second semiconductor, where the tail turns into a propagating state. If \(E/E_g\) is held fixed instead of \(E\), numerator and denominator scale together, and the factors 2 and \(\sqrt2\) return.

## Variation 2: all parallel wavevectors contribute

**Question.** Suppose that the dispersion is isotropic and that midgap states of every parallel wavevector \(k_\parallel\) have equal density at the interface. Does the summed density at a depth of 2 nm follow the same ratios?

**Solution.** For isotropic bands, \(k^2\) is replaced by \(k^2+k_\parallel^2\). At \(E=0\) the normal decay constant \(q\) satisfies

\[
q^2=\kappa_0^2+k_\parallel^2 .
\]

States with larger \(k_\parallel\) decay faster. In two dimensions the number of states is proportional to \(k_\parallel dk_\parallel=q\,dq\), so the summed density is

\[
D(z)\propto\int_{\kappa_0}^{\infty}q\,e^{-2qz}\,dq
=e^{-2\kappa_0z}\left(\frac{\kappa_0}{2z}+\frac{1}{4z^2}\right),
\]

by integration by parts. The infinite upper limit is an idealization that is reasonable at depths where the exponential has removed the large wavevectors.

Let \(s=2\kappa_0z=z/L\). Then \(D\propto e^{-s}(1+s)/z^2\). The local decay length \(\ell\), defined by \(1/\ell=-d\ln D/dz\), follows from

\[
\frac1\ell=\frac1L\left(1-\frac1{1+s}\right)+\frac2z
=\frac1L\left(\frac{s}{1+s}+\frac2s\right).
\]

At \(z=2\) nm the original semiconductor has \(s=2/0.6235=3.21\), and \(\ell=0.45\) nm. The half gap gives 0.67 nm at fixed velocity and 0.56 nm at fixed mass. The ratios are 1.49 and 1.24, well below 2 and \(\sqrt2\).

The two limits explain this. Close to the interface, \(s\ll1\), the formula gives \(\ell\simeq z/2\), whatever the gap: the spread of parallel wavevectors controls the decay. This limit relies on the infinite upper limit and needs \(z\) larger than the inverse of the largest available wavevector. With a cutoff of 11 nm\(^{-1}\), \(\ell\) at \(z=0.06\) nm is 2.5 times \(z/2\), so for \(L=0.62\) nm the range where the limit holds is very narrow. The values at 2 nm do not change with such a cutoff. Far from it, \(s\gg1\), the states near \(k_\parallel=0\) survive longest and \(\ell\to L\). A depth of 2 nm lies between these limits.

If the depth is instead increased in proportion to \(L\), then \(s\) and the bracket stay the same. The local length then grows by 2 at fixed velocity and by \(\sqrt2\) at fixed mass. The scaling survives the sum, but a comparison at one fixed depth does not display it.
